# Running QED coupling and lepton masses through three thresholds at two-loop order: a program that tests the result

```python
"""
Result under test: two-loop MS-bar running in QED with n active leptons,
    da/dt = n a^2 (1/3 + a/4),
    d ln(m)/dt = -a [3/4 + a (3/32 - 5 n/24)],
combined with one-loop matching at three lepton thresholds.
The dependence on the matching scales is used as a partial error indication.
It does not cover the constant term of two-loop matching, a jump of -(15/16) a
in 1/a at mu = M. Over three thresholds this moves the final 1/alpha by about
-0.002, more than the two-loop-order scale estimate.
Symbols: alpha = e^2/(hbar c) in Gaussian units, a = alpha/pi, t = ln(mu^2),
mu = renormalization scale (energy), M = pole mass, m = MS-bar mass,
L = ln(mu^2/M^2) at a matching scale, D = 4 - 2 eps = dimension.
Loop integrals are Euclidean, with external p^2 = 1 and measure d^D k/pi^(D/2).
"""
from functools import lru_cache
from itertools import product
from math import factorial

import mpmath as mp
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from sympy import QQ
from sympy.polys.rings import ring

mp.mp.dps = 60
EPS = mp.mpf(10) ** -10
D = 4 - 2 * EPS


# ---------- massless one- and two-loop integrals ----------
@lru_cache(maxsize=None)
def bubble(a, b):
    """Integral of 1/[(k^2)^a ((k-p)^2)^b]."""
    return (mp.gamma(D / 2 - a) * mp.gamma(D / 2 - b)
            * mp.gamma(a + b - D / 2) * mp.rgamma(a) * mp.rgamma(b)
            * mp.rgamma(D - a - b))


@lru_cache(maxsize=None)
def tensor_coefficient(a, b, m, r):
    """Coefficient for numerator (2 k.v)^m, with r contractions of v."""
    return (mp.mpf(factorial(m)) / (factorial(r) * factorial(m - 2 * r))
            * mp.gamma(a + b - r - D / 2) * mp.gamma(D / 2 - a + m - r)
            * mp.gamma(D / 2 - b + r) * mp.rgamma(a) * mp.rgamma(b)
            * mp.rgamma(D - a - b + m))


def trinomial(n, i, j):
    return factorial(n) // (factorial(i) * factorial(j) * factorial(n - i - j))


@lru_cache(maxsize=None)
def two_loop(a1, a2, a3, a4, a5):
    """Powers of k^2, l^2, (k-p)^2, (l-p)^2, (k-l)^2 in the denominator."""
    if a5 > 0:
        if min(a1, a2, a3, a4) > 0:
            # The integral of a total derivative d/dk.(k-l) vanishes.
            first = (two_loop(a1 + 1, a2, a3, a4, a5 - 1)
                     - two_loop(a1 + 1, a2 - 1, a3, a4, a5))
            second = (two_loop(a1, a2, a3 + 1, a4, a5 - 1)
                      - two_loop(a1, a2, a3 + 1, a4 - 1, a5))
            return (a1 * first + a3 * second) / (D - a1 - a3 - 2 * a5)
        if a3 > 0:
            if a1 <= 0:
                return two_loop(a3, a4, a1, a2, a5)
            return two_loop(a2, a1, a4, a3, a5)
    factorized = a5 <= 0
    power = -a5 if factorized else -a3
    inner_b = a3 if factorized else a5
    total = mp.mpf(0)
    for i in range(power + 1):
        for m in range(power - i + 1):
            rest = power - i - m
            for r in range(m // 2 + 1):
                c = ((-1) ** m * trinomial(power, i, m)
                     * tensor_coefficient(a1 - i, inner_b, m, r))
                if c == 0:
                    continue
                if factorized:
                    l_power = rest + r
                else:
                    l_power = D / 2 - (a1 - i) - a5 + r
                j = m - 2 * r
                for u in range(j + 1):
                    for v in range(j - u + 1):
                        total += (c * trinomial(j, u, v) * (-1) ** v
                                  * bubble(a2 - l_power - u, a4 - v))
    return total


kite = two_loop(1, 1, 1, 1, 1)
assert abs(kite - 6 * mp.zeta(3)) < 1e-7

# ---------- D-dimensional traces, normalized to trace(1) = 1 ----------
R, x1, x2, x3, x4, x5, dim = ring("x1,x2,x3,x4,x5,dim", QQ)
HALF = R(QQ(1, 2))
KL_DOT = HALF * (x1 + x2 - x5)
KP_DOT = HALF * (x1 + R(1) - x3)
LP_DOT = HALF * (x2 + R(1) - x4)
GRAM = [[x1, KL_DOT, KP_DOT], [KL_DOT, x2, LP_DOT], [KP_DOT, LP_DOT, R(1)]]
K, L_VEC, P = (1, 0, 0), (0, 1, 0), (0, 0, 1)
K_MINUS_L, P_MINUS_L = (1, -1, 0), (0, -1, 1)
K_MINUS_P, L_MINUS_P = (1, 0, -1), (0, 1, -1)


def dot(v, w):
    result = R(0)
    for i in range(3):
        for j in range(3):
            result = result + R(v[i] * w[j]) * GRAM[i][j]
    return result


@lru_cache(maxsize=None)
def trace(seq):
    """Strings are repeated Lorentz indices; tuples are slashed vectors."""
    if not seq:
        return R(1)
    head, result = seq[0], R(0)
    for j in range(1, len(seq)):
        other, rest = seq[j], seq[1:j] + seq[j + 1:]
        factor = R(1)
        if isinstance(head, str):
            if other == head:
                factor = dim
            else:
                rest = tuple(other if g == head else g for g in rest)
        elif isinstance(other, str):
            rest = tuple(head if g == other else g for g in rest)
        else:
            factor = dot(head, other)
        term = factor * trace(rest)
        result = result + term if j % 2 else result - term
    return result


def integrate(polynomial, powers):
    total = mp.mpf(0)
    for mono, coefficient in polynomial.terms():
        c = mp.mpf(int(QQ.numer(coefficient))) / int(QQ.denom(coefficient))
        indices = [powers[i] - mono[i] for i in range(5)]
        total += c * D ** mono[5] * two_loop(*indices)
    return total


KITE_POWERS, NESTED_POWERS = (1, 1, 1, 1, 1), (2, 1, 1, 0, 1)
B11 = bubble(1, 1)

# Photon self-energy: one-loop and two-loop coefficients of a and a^2.
photon_one = (D - 2) / (2 * (D - 1)) * B11
vertex = trace(("al", K, "mu", L_VEC, "al", L_MINUS_P, "mu", K_MINUS_P))
nested = trace(("al", K, "mu", L_VEC, "mu", K, "al", K_MINUS_P))
photon_two = (integrate(vertex, KITE_POWERS)
              + 2 * integrate(nested, NESTED_POWERS)) / (4 * (D - 1))
beta_one = EPS * photon_one
beta_two = 2 * EPS * photon_two
assert abs(beta_one - mp.mpf(1) / 3) < 1e-7
assert abs(beta_two - mp.mpf(1) / 4) < 1e-7

# Fermion self-energy without lepton loops, in Feynman gauge.
vector_one = (2 - D) / 8 * B11
scalar_one = -D / 4 * B11
vector_two = scalar_two = mp.mpf(0)
fermion_diagrams = [
    (("mu", K, "nu", L_VEC, "nu", K, "mu"), NESTED_POWERS),
    (("mu", K, "nu", K_MINUS_L, "mu", P_MINUS_L, "nu"), KITE_POWERS)]
for seq, powers in fermion_diagrams:
    vector_two += integrate(trace((P,) + seq), powers) / 16
    for position in (1, 3, 5):
        shorter = seq[:position] + seq[position + 1:]
        scalar_two -= integrate(trace(shorter), powers) / 16
log_mass_two = (vector_two - scalar_two
                + (vector_one ** 2 - scalar_one ** 2) / 2)
gamma_one = EPS * (vector_one - scalar_one)
gamma_two = 2 * EPS * log_mass_two
assert abs(gamma_one - mp.mpf(3) / 4) < 1e-7
assert abs(gamma_two - mp.mpf(3) / 32) < 1e-7


def landau_parts(photon_power):
    """Vector and scalar self-energy for a transverse photon."""
    c = photon_power
    vector = ((3 - D) / 2 * (bubble(1, c) - bubble(1, c - 1))
              - (bubble(1, c + 1) - bubble(1, c - 1)) / 2) / 4
    scalar = -(D - 1) / 4 * bubble(1, c)
    return vector, scalar


landau_v, landau_s = landau_parts(mp.mpf(1))
inserted_v, inserted_s = landau_parts(1 + EPS)
assert abs(landau_v) < 1e-30
loop_poles = ((landau_v - landau_s) / (3 * EPS)
              - photon_one * (inserted_v - inserted_s))
gamma_loop = 2 * EPS * (loop_poles - 1 / (8 * EPS ** 2))
assert abs(EPS ** 2 * loop_poles - mp.mpf(1) / 8) < 1e-7
assert abs(gamma_loop + mp.mpf(5) / 24) < 1e-7

# ---------- one-loop threshold relations ----------
ms_factor = mp.exp(mp.euler * EPS)
massless_constant = float(ms_factor * photon_one - 1 / (3 * EPS))
q2_over_m2, mu2_over_m2 = 1e8, 4.0
massive_bubble = quad(
    lambda x: 2 * x * (1 - x) * np.log1p(x * (1 - x) * q2_over_m2),
    0, 1, epsabs=1e-10, epsrel=1e-10, limit=200)[0]
inverse_a_jump = (np.log(q2_over_m2 / mu2_over_m2) / 3
                  - massless_constant - massive_bubble)
assert abs(inverse_a_jump + np.log(mu2_over_m2) / 3) < 1e-6

shell_integral = mp.quad(
    lambda y: (2 + (D - 2) * y) * y ** (-2 * EPS), [0, 1])
pole_shift = (ms_factor * mp.mpf(mu2_over_m2) ** EPS * mp.gamma(EPS)
              * shell_integral / 4 - 3 / (4 * EPS))
assert abs(pole_shift - (1 + 0.75 * mp.log(mu2_over_m2))) < 1e-7

# ---------- coupled running ----------
ALPHA0 = constants.fine_structure
KG_TO_MEV = constants.c ** 2 / constants.e / 1e6
POLE = np.array([constants.physical_constants[name + " mass"][0]
                 for name in ("electron", "muon", "tau")]) * KG_TO_MEV
END = 1.0e5  # MeV
NAMES = ("electron", "muon", "tau")


def flow(t, y, n, order):
    a = 1 / (np.pi * y[0])
    include = order - 1
    result = np.empty_like(y)
    result[0] = -n * (1 / 3 + include * a / 4) / np.pi
    result[1:] = -a * (3 / 4 + include * a * (3 / 32 - 5 * n / 24))
    return result


def evolve(y, t_start, t_end, n, order):
    solution = solve_ivp(flow, (t_start, t_end), y, args=(n, order),
                         method="DOP853", rtol=1e-12, atol=1e-13)
    assert solution.success
    return solution.y[:, -1]


def run(factors=(1, 1, 1), order=2, alpha0=ALPHA0):
    """Return final (1/alpha, ln masses) and alpha after each matching."""
    y, matched = np.array([1 / alpha0]), []
    scales = np.array(factors) * POLE
    for index in range(3):
        log_ratio = 2 * np.log(factors[index])
        if order == 2:
            y[0] -= log_ratio / (3 * np.pi)
        a = 1 / (np.pi * y[0])
        matched.append(1 / y[0])
        new_log_mass = np.log(POLE[index])
        if order == 2:
            new_log_mass += np.log1p(-a * (1 + 0.75 * log_ratio))
        y = np.append(y, new_log_mass)
        next_scale = scales[index + 1] if index < 2 else END
        y = evolve(y, 2 * np.log(scales[index]), 2 * np.log(next_scale),
                   index + 1, order)
    return y, np.array(matched)


# Closed-form solution at fixed n checks the differential-equation solver.
n_check, interval = 3, 8.0
numeric = evolve(np.array([133.0, 0.0]), 0.0, interval, n_check, 2)
a_start, a_stop = 1 / (np.pi * 133.0), 1 / (np.pi * numeric[0])
b0, b1, g0, g1 = n_check / 3, n_check / 4, 3 / 4, 3 / 32 - 5 * n_check / 24


def time_function(a):
    return -1 / (b0 * a) + b1 / b0 ** 2 * np.log((b0 + b1 * a) / a)


def mass_function(a):
    return g0 / b0 * np.log(a) + (g1 / b1 - g0 / b0) * np.log(b0 + b1 * a)


assert abs(time_function(a_stop) - time_function(a_start) - interval) < 1e-8
assert abs(numeric[1] + mass_function(a_stop) - mass_function(a_start)) < 1e-10

central, alpha_matched = run()
central_low, _ = run(order=1)

# Local slopes with respect to ln(matching scale squared).
step = 0.05
slopes = []
for index in range(3):
    up, down = np.ones(3), np.ones(3)
    up[index], down[index] = np.exp(step), np.exp(-step)
    slopes.append((run(up)[0] - run(down)[0]) / (4 * step))
slopes = np.array(slopes)
a_matched = alpha_matched / np.pi
predicted_inverse = alpha_matched / (4 * np.pi ** 2)
predicted_own = -a_matched ** 2 * (21 / 32 + 13 * np.arange(1, 4) / 24)
measured_own = np.array([slopes[i, i + 1] for i in range(3)])
predicted_light = -5 * a_matched[1] ** 2 / 24
# Tolerances allow for omitted higher orders times the long running interval.
assert np.allclose(slopes[:, 0], predicted_inverse, rtol=0.01, atol=0)
assert np.allclose(measured_own, predicted_own, rtol=0.03, atol=0)
assert np.isclose(slopes[1, 1], predicted_light, rtol=0.05, atol=0)


def scale_band(order, alpha0=ALPHA0):
    """Largest departures of 1/alpha, ln masses and alpha over 27 choices."""
    center = run(order=order, alpha0=alpha0)[0]
    samples = np.array([run(f, order, alpha0)[0]
                        for f in product((0.5, 1.0, 2.0), repeat=3)])
    band = np.max(np.abs(samples - center), axis=0)
    alpha_band = np.max(np.abs(1 / samples[:, 0] - 1 / center[0]))
    return band, alpha_band


band_low, alpha_band_low = scale_band(1)
band, alpha_band = scale_band(2)
half_low = scale_band(1, ALPHA0 / 2)[1]
half_two = scale_band(2, ALPHA0 / 2)[1]
power_low = np.log2(alpha_band_low / half_low)
power_two = np.log2(alpha_band / half_two)
assert abs(power_low - 2) < 0.15
assert abs(power_two - 3) < 0.15
order_shift = central - central_low
assert abs(order_shift[0]) < band_low[0]
assert np.all(band < band_low)

# ---------- numbers for the worked example ----------
print(f"kite integral (dimensionless): {float(kite):.8f}")
print(f"coupling coefficients per lepton: {float(beta_one):.8f}, "
      f"{float(beta_two):.8f}")
print(f"mass coefficients without loops: {float(gamma_one):.8f}, "
      f"{float(gamma_two):.8f}")
print(f"mass coefficient per lepton loop: {float(gamma_loop):.8f}")
print(f"massless bubble constant: {massless_constant:.8f}")
print(f"jump of 1/a at mu = 2 M: {inverse_a_jump:.7f}")
print(f"(M/m - 1)/a at mu = 2 M: {float(pole_shift):.7f}")
print(f"initial 1/alpha (dimensionless): {1 / ALPHA0:.9f}")
print(f"end scale: {END / 1000:.1f} GeV")
for i, name in enumerate(NAMES):
    print(f"{name}: pole mass {POLE[i]:.8g} MeV; "
          f"1/alpha after matching {1 / alpha_matched[i]:.7f}")
print(f"final 1/alpha, one-loop order: {central_low[0]:.7f}")
print(f"final 1/alpha, two-loop order: {central[0]:.7f}")
print(f"final alpha, two-loop order: {1 / central[0]:.10f}")
print(f"1/alpha scale estimate, one-loop order: {band_low[0]:.7f}")
print(f"1/alpha scale estimate, two-loop order: {band[0]:.7f}")
print(f"1/alpha shift, one- to two-loop order: {order_shift[0]:.7f}")
print(f"alpha scale estimate, two-loop order: {alpha_band:.4e}")
print(f"1/alpha estimate reduction factor: {band_low[0] / band[0]:.2f}")
for i, name in enumerate(NAMES):
    mass = np.exp(central[i + 1])
    print(f"{name}: final mass {mass:.8g} MeV; "
          f"scale estimate {mass * np.expm1(band[i + 1]):.3e} MeV")
    print(f"  relative estimates, one/two-loop: {band_low[i + 1]:.4e}, "
          f"{band[i + 1]:.4e}")
    print(f"  ln-mass shift, one- to two-loop: {order_shift[i + 1]:.4e}")
    print(f"  |shift| / one-loop estimate: "
          f"{abs(order_shift[i + 1]) / band_low[i + 1]:.4f}")
for i, name in enumerate(NAMES):
    print(f"{name} threshold, 1/alpha slope measured/predicted: "
          f"{slopes[i, 0]:.5e}, {predicted_inverse[i]:.5e}")
    print(f"  own ln-mass slope measured/predicted: "
          f"{measured_own[i]:.5e}, {predicted_own[i]:.5e}")
print(f"electron ln-mass slope at muon threshold measured/predicted: "
      f"{slopes[1, 1]:.5e}, {predicted_light:.5e}")
print(f"alpha-estimate power, one-loop order: {power_low:.4f}")
print(f"alpha-estimate power, two-loop order: {power_two:.4f}")
print("every check passed")
```

Output:

```
kite integral (dimensionless): 7.21234142
coupling coefficients per lepton: 0.33333333, 0.25000000
mass coefficients without loops: 0.75000000, 0.09375000
mass coefficient per lepton loop: -0.20833333
massless bubble constant: 0.55555556
jump of 1/a at mu = 2 M: -0.4620981
(M/m - 1)/a at mu = 2 M: 2.0397208
initial 1/alpha (dimensionless): 137.035999178
end scale: 100.0 GeV
electron: pole mass 0.51099895 MeV; 1/alpha after matching 137.0359992
muon: pole mass 105.65838 MeV; 1/alpha after matching 135.9026196
tau: pole mass 1776.8596 MeV; 1/alpha after matching 134.7026457
final 1/alpha, one-loop order: 132.1409554
final 1/alpha, two-loop order: 132.1322714
final alpha, two-loop order: 0.0075681738
1/alpha scale estimate, one-loop order: 0.4412712
1/alpha scale estimate, two-loop order: 0.0007766
1/alpha shift, one- to two-loop order: -0.0086840
alpha scale estimate, two-loop order: 4.4483e-08
1/alpha estimate reduction factor: 568.19
electron: final mass 0.48835646 MeV; scale estimate 6.655e-06 MeV
  relative estimates, one/two-loop: 2.5087e-03, 1.3627e-05
  ln-mass shift, one- to two-loop: -2.2855e-03
  |shift| / one-loop estimate: 0.9110
muon: final mass 102.87522 MeV; scale estimate 1.975e-03 MeV
  relative estimates, one/two-loop: 2.5087e-03, 1.9198e-05
  ln-mass shift, one- to two-loop: -2.3114e-03
  |shift| / one-loop estimate: 0.9213
tau: final mass 1747.3183 MeV; scale estimate 4.355e-02 MeV
  relative estimates, one/two-loop: 2.5087e-03, 2.4921e-05
  ln-mass shift, one- to two-loop: -2.3422e-03
  |shift| / one-loop estimate: 0.9336
electron threshold, 1/alpha slope measured/predicted: 1.84856e-04, 1.84844e-04
  own ln-mass slope measured/predicted: -6.41826e-06, -6.46335e-06
muon threshold, 1/alpha slope measured/predicted: 1.86395e-04, 1.86386e-04
  own ln-mass slope measured/predicted: -9.53089e-06, -9.54311e-06
tau threshold, 1/alpha slope measured/predicted: 1.88052e-04, 1.88046e-04
  own ln-mass slope measured/predicted: -1.27482e-05, -1.27386e-05
electron ln-mass slope at muon threshold measured/predicted: -1.10910e-06, -1.14289e-06
alpha-estimate power, one-loop order: 2.0554
alpha-estimate power, two-loop order: 3.0605
every check passed
```
